# Why a low average field does not guarantee discharge-free insulation: a numerical check

```python
"""
Result under test: a low average field V/d does not ensure freedom from
discharges. Gas field in voids of a solid with relative permittivity eps_r:
  full-width flat layer, thickness t: eps_r V / (d - t + eps_r t)
  small sphere:                     3 eps_r (V/d) / (2 eps_r + 1)
Each is compared with the self-sustained avalanche threshold of the gas,
  E_b = B p / ln(A p t / ln(1 + 1/gamma)).
V: peak voltage (kV), d: plate spacing (mm), t: void height (mm),
p: gas pressure referred to 20 C (Torr), A, B: ionization coefficients,
gamma: electrons released at the wall per ionization in the gas.
Fields are in kV/mm; the solver uses cylindrical symmetry about the void axis.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

eps_r, d, V = 4.0, 10.0, 45.0
outer_radius = 10.0
A, B, gamma, p = 15.0, 365.0, 0.01, 760.0
solid_strength = 20.0
E0 = V / d


def graded_nodes(inner, outer, n, growth=1.08):
    """Uniform cells up to inner, then geometrically growing cells."""
    nodes = np.linspace(0, inner, n + 1)
    rest = outer - inner
    if rest < 1e-9:
        return nodes
    steps = [inner / n * growth]
    while sum(steps) < rest:
        steps.append(steps[-1] * growth)
    steps = np.array(steps) * rest / sum(steps)
    return np.concatenate([nodes, inner + np.cumsum(steps)])


def solve_void(half_height, radius, shape, nr, nz):
    """Potential above the midplane (phi = 0); the plate is at V/2."""
    r = graded_nodes(radius, outer_radius, nr)
    z = graded_nodes(half_height, d / 2, nz)
    dr, dz = np.diff(r), np.diff(z)
    rc, zc = (r[1:] + r[:-1]) / 2, (z[1:] + z[:-1]) / 2
    R, Z = np.meshgrid(rc, zc, indexing="ij")
    if shape == "disc":
        inside = (R < radius) & (Z < half_height)
    else:
        inside = (R / radius) ** 2 + (Z / half_height) ** 2 < 1
    eps = np.where(inside, 1.0, eps_r)
    area = (r[1:] ** 2 - r[:-1] ** 2) / 2
    res_r = dr[:, None] / 2 / eps
    res_z = dz[None, :] / 2 / eps
    g_r = r[1:-1, None] * dz[None, :] / (res_r[:-1] + res_r[1:])
    g_z = area[:, None] / (res_z[:, :-1] + res_z[:, 1:])
    g_bottom, g_top = area / res_z[:, 0], area / res_z[:, -1]
    diag = np.zeros_like(eps)
    diag[:-1] += g_r
    diag[1:] += g_r
    diag[:, :-1] += g_z
    diag[:, 1:] += g_z
    diag[:, 0] += g_bottom
    diag[:, -1] += g_top
    rhs = np.zeros_like(eps)
    rhs[:, -1] = g_top * V / 2
    idx = np.arange(eps.size).reshape(eps.shape)
    a1, b1 = idx[:-1].ravel(), idx[1:].ravel()
    a2, b2 = idx[:, :-1].ravel(), idx[:, 1:].ravel()
    rows = np.concatenate([idx.ravel(), a1, b1, a2, b2])
    cols = np.concatenate([idx.ravel(), b1, a1, b2, a2])
    vals = np.concatenate([diag.ravel(), -g_r.ravel(), -g_r.ravel(),
                           -g_z.ravel(), -g_z.ravel()])
    matrix = coo_matrix((vals, (rows, cols)), shape=(eps.size, eps.size))
    phi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(eps.shape)
    return phi, rc, zc


def centre_field(solution):
    phi, _, zc = solution
    return phi[0, 0] / zc[0]


def threshold(t, pressure=p, gam=gamma):
    pt = pressure * t / 10
    volts = B * pt / np.log(A * pt / np.log(1 + 1 / gam))
    return volts / 1000 / t


def avalanche_exponent(E, t, pressure=p):
    return A * pressure * np.exp(-B * pressure / (E * 1e4)) * t / 10


def empirical_air_threshold(t):
    """Separate empirical rule for uniform air gaps, 760 Torr and 20 C."""
    t_cm = t / 10
    return (24.2 * t_cm + 6.08 * np.sqrt(t_cm)) / t


# Full-width layer: field equation solved on a grid against the formula.
t_flat = 0.1
layer_gas = eps_r * V / (d - t_flat + eps_r * t_flat)
layer_solid = V / (d - t_flat + eps_r * t_flat)
layer_num = centre_field(solve_void(t_flat / 2, outer_radius, "disc", 30, 8))
assert abs(layer_num / layer_gas - 1) < 1e-6

# Spheres: the stepped grid surface limits accuracy to the per cent level.
sphere_gas = 3 * eps_r * E0 / (2 * eps_r + 1)
K = (eps_r - 1) / (2 * eps_r + 1)
sphere_num = {}
for diameter in (0.1, 1.0):
    a = diameter / 2
    phi, rc, zc = solve_void(a, a, "sphere", 60, 60)
    sphere_num[diameter] = phi[0, 0] / zc[0]
    assert abs(sphere_num[diameter] / sphere_gas - 1) < 0.02
    equator = np.interp(1.3 * a, rc, phi[:, 0] / zc[0])
    axis = np.interp(1.3 * a, (zc[1:] + zc[:-1]) / 2,
                     np.diff(phi[0]) / np.diff(zc))
    equator_formula = E0 * (1 + K / 1.3 ** 3)
    axis_formula = E0 * (1 - 2 * K / 1.3 ** 3)
    assert abs(equator / equator_formula - 1) < 0.03
    assert abs(axis / axis_formula - 1) < 0.03

# Finite discs: widening at fixed height raises the gas field.
disc_fields = {}
for radius in (0.1, 0.3, 1.0):
    disc_fields[radius] = centre_field(
        solve_void(t_flat / 2, radius, "disc", 80, 16))
disc_coarse = centre_field(solve_void(t_flat / 2, 1.0, "disc", 40, 8))
disc_gas = disc_fields[1.0]
grid_change = abs(disc_coarse / disc_gas - 1)
assert grid_change < 0.01
assert sphere_gas < disc_fields[0.1] < disc_fields[0.3] < disc_gas
assert disc_gas < eps_r * E0

# Threshold formula against stepwise multiplication of electrons.
for t in (0.1, 1.0):
    n_steps = 200000

    def excess(E):
        growth = n_steps * np.log1p(avalanche_exponent(E, t) / n_steps)
        return gamma * np.expm1(growth) - 1

    E_root = brentq(excess, 1.0, 20.0)
    assert abs(E_root / threshold(t) - 1) < 1e-3

# Verdicts must survive the uncertainty of gamma and a change of gas rule.
voids = [("disc 0.1 x 2 mm", disc_gas, 0.1, True, np.pi * 1.0 ** 2 * 0.1),
         ("sphere 0.1 mm", sphere_gas, 0.1, False, np.pi / 6 * 0.1 ** 3),
         ("sphere 1 mm", sphere_gas, 1.0, True, np.pi / 6)]
for name, E_gas, t, expected, volume in voids:
    for gam in (1e-3, 1e-2, 1e-1):
        assert (E_gas > threshold(t, gam=gam)) == expected
    assert (E_gas > empirical_air_threshold(t)) == expected

print(f"Applied peak voltage: {V:.1f} kV; plate spacing: {d:.1f} mm")
print(f"Relative permittivity of solid: {eps_r:.1f}")
print(f"Average field: {E0:.2f} kV/mm = {E0/100:.4f} MV/cm")
print(f"Rough solid strength (input): {solid_strength:.0f} kV/mm")
print(f"Average field / solid strength: {E0/solid_strength:.3f}")
print(f"Gas inputs: A={A:.0f} /(cm Torr), B={B:.0f} V/(cm Torr)")
print(f"Gas inputs: gamma={gamma:.2f}, p={p:.0f} Torr")
print(f"Full-width layer 0.1 mm, gas field: {layer_gas:.2f} kV/mm")
print(f"Full-width layer 0.1 mm, solid field: {layer_solid:.2f} kV/mm")
print(f"Thin flat limit eps_r*E0: {eps_r*E0:.2f} kV/mm")
for radius, field in disc_fields.items():
    print(f"Disc 0.1 mm high, {2*radius:.1f} mm wide: gas {field:.2f} kV/mm")
print(f"Disc grid-refinement change: {100*grid_change:.2f} %")
print(f"Sphere gas field, formula: {sphere_gas:.2f} kV/mm")
for diameter, field in sphere_num.items():
    print(f"Sphere {diameter:.1f} mm, numerical gas field: {field:.2f} kV/mm")
print(f"Solid at sphere equator: {E0*(1+K):.2f} kV/mm")
print(f"Solid at sphere pole: {E0*(1-2*K):.2f} kV/mm")
for name, E_gas, t, expected, volume in voids:
    E_b = threshold(t)
    verdict = "above threshold" if E_gas > E_b else "below threshold"
    print(f"{name}: gas field {E_gas:.2f} kV/mm = {E_gas/100:.4f} MV/cm")
    print(f"  threshold {E_b:.2f} kV/mm, {verdict}")
    print(f"  empirical rule {empirical_air_threshold(t):.2f} kV/mm")
    print(f"  inception voltage {V*E_b/E_gas:.1f} kV peak")
    print(f"  avalanche exponent {avalanche_exponent(E_gas, t):.2f}")
    print(f"  E/p {E_gas*1e4/p:.0f} V/(cm Torr)")
    # Rough natural ionization rate: 10 electrons per cm3 per second.
    print(f"  rough seed-electron wait {1/(10*volume/1000):.3g} s")
print(f"Avalanche exponent needed: {np.log(1+1/gamma):.2f}")
print(f"0.1 mm threshold, gamma 0.1: {threshold(0.1, gam=0.1):.2f} kV/mm")
print(f"0.1 mm threshold, gamma 0.001: {threshold(0.1, gam=1e-3):.2f} kV/mm")

# Sizes of effects left out, with rough material inputs.
p_critical = brentq(lambda q: threshold(0.1, q) - sphere_gas, 100, 760)
p_hot = p * 293.15 / 363.15
assert p_hot > p_critical
omega = 2 * np.pi * 50
sigma, surface_conductance = 1e-14, 1e-15
bulk_ratio = sigma / (omega * eps_r * const.epsilon_0)
surface_ratio = surface_conductance / (omega * const.epsilon_0 * 0.05e-3)
barrier = 4.0 * const.e
tunnel_exponent = (4 * np.sqrt(2 * const.m_e) * barrier ** 1.5
                   / (3 * const.hbar * const.e * disc_gas * 1e6))
stress = 0.5 * eps_r * const.epsilon_0 * (E0 * 1e6) ** 2
assert bulk_ratio < 0.01 and surface_ratio < 0.05 and tunnel_exponent > 100
print(f"Small sphere reaches threshold if p falls to {p_critical:.0f} Torr")
print(f"Vented void at 90 C, equivalent p at 20 C: {p_hot:.0f} Torr")
print(f"Bulk conduction/displacement (1e-14 S/m, 50 Hz): {bulk_ratio:.1e}")
print(f"Surface conduction ratio (1e-15 S, 0.05 mm): {surface_ratio:.1e}")
print(f"Tunnelling exponent, 4 eV barrier, disc: {tunnel_exponent:.0f}")
print(f"Electrostatic stress in solid: {stress:.0f} Pa")
print(f"Strain for a 3 GPa modulus: {stress/3e9:.1e}")
print("all good")
```

Output:

```
Applied peak voltage: 45.0 kV; plate spacing: 10.0 mm
Relative permittivity of solid: 4.0
Average field: 4.50 kV/mm = 0.0450 MV/cm
Rough solid strength (input): 20 kV/mm
Average field / solid strength: 0.225
Gas inputs: A=15 /(cm Torr), B=365 V/(cm Torr)
Gas inputs: gamma=0.01, p=760 Torr
Full-width layer 0.1 mm, gas field: 17.48 kV/mm
Full-width layer 0.1 mm, solid field: 4.37 kV/mm
Thin flat limit eps_r*E0: 18.00 kV/mm
Disc 0.1 mm high, 0.2 mm wide: gas 7.83 kV/mm
Disc 0.1 mm high, 0.6 mm wide: gas 11.65 kV/mm
Disc 0.1 mm high, 2.0 mm wide: gas 15.38 kV/mm
Disc grid-refinement change: 0.01 %
Sphere gas field, formula: 6.00 kV/mm
Sphere 0.1 mm, numerical gas field: 6.01 kV/mm
Sphere 1.0 mm, numerical gas field: 6.01 kV/mm
Solid at sphere equator: 6.00 kV/mm
Solid at sphere pole: 1.50 kV/mm
disc 0.1 x 2 mm: gas field 15.38 kV/mm = 0.1538 MV/cm
  threshold 8.65 kV/mm, above threshold
  empirical rule 8.50 kV/mm
  inception voltage 25.3 kV peak
  avalanche exponent 18.77
  E/p 202 V/(cm Torr)
  rough seed-electron wait 318 s
sphere 0.1 mm: gas field 6.00 kV/mm = 0.0600 MV/cm
  threshold 8.65 kV/mm, below threshold
  empirical rule 8.50 kV/mm
  inception voltage 64.9 kV peak
  avalanche exponent 1.12
  E/p 79 V/(cm Torr)
  rough seed-electron wait 1.91e+05 s
sphere 1 mm: gas field 6.00 kV/mm = 0.0600 MV/cm
  threshold 5.03 kV/mm, above threshold
  empirical rule 4.34 kV/mm
  inception voltage 37.8 kV peak
  avalanche exponent 11.19
  E/p 79 V/(cm Torr)
  rough seed-electron wait 191 s
Avalanche exponent needed: 4.62
0.1 mm threshold, gamma 0.1: 7.18 kV/mm
0.1 mm threshold, gamma 0.001: 9.90 kV/mm
Small sphere reaches threshold if p falls to 436 Torr
Vented void at 90 C, equivalent p at 20 C: 614 Torr
Bulk conduction/displacement (1e-14 S/m, 50 Hz): 9.0e-07
Surface conduction ratio (1e-15 S, 0.05 mm): 7.2e-03
Tunnelling exponent, 4 eV barrier, disc: 3553
Electrostatic stress in solid: 359 Pa
Strain for a 3 GPa modulus: 1.2e-07
all good
```
